# Splitting the Sn to Pb change in s-p gap and radii: test program

```python
"""Result under test: for A = s-p gap or mean radius of an ns2 np2 atom,
 A_Pb(c)-A_Sn(c) = [A_Pb(inf)-A_Sn(inf)] + [R_Pb-R_Sn],  R = A(c)-A(inf),
where the first bracket is the shell-structure part and the second the
relativistic part; the relativistic part dominates the change of the gap.
Symbols: P, Q large and small radial functions; kappa Dirac quantum number;
D = d/dr + kappa/r; V Kohn-Sham potential; c speed of light (atomic units).
Model: spherical LDA (Slater + VWN), point nucleus, Dirac or Schroedinger.
"""
from functools import lru_cache
import numpy as np
from scipy import constants
from scipy.interpolate import CubicSpline
from pyscf import gto, dft
from pyscf.dft import libxc

EV = constants.physical_constants['Hartree energy in eV'][0]
ANG = constants.physical_constants['Bohr radius'][0] * 1e10
C = 1.0 / constants.fine_structure
INF = np.inf

STEP = 0.02
x = np.arange(np.log(1e-8), np.log(70.0), STEP)
r = np.exp(x)
w = STEP * r                      # trapezoid weights on the logarithmic grid


def orbital_l(kappa):
    return kappa if kappa > 0 else -kappa - 1


@lru_cache(maxsize=None)
def radial_basis(kappa, relativistic):
    """Orthonormal large functions F, small functions G, and K = <G|D F>."""
    l = orbital_l(kappa)
    # a point nucleus needs very tight functions for |kappa| = 1 (r**gamma)
    if relativistic:
        top = {1: 1e11, 2: 1e8, 3: 1e6, 4: 1e6}[abs(kappa)]
    else:
        top = {1: 3e7, 2: 1e7, 3: 1e6, 4: 1e6}[abs(kappa)]
    count = int(np.ceil(np.log2(top / 0.012)))
    a = (0.012 * 2.0 ** np.arange(count))[:, None]
    gauss = np.exp(-a * r**2)
    f = r**(l + 1) * gauss
    df = ((l + 1 + kappa) * r**l - 2 * a * r**(l + 2)) * gauss
    norm = np.sqrt((f**2) @ w)[:, None]
    f, df = f / norm, df / norm
    inv_large = np.linalg.inv(np.linalg.cholesky((f * w) @ f.T))
    F, DF = inv_large @ f, inv_large @ df
    g = df / np.sqrt((df**2) @ w)[:, None]
    G = np.linalg.inv(np.linalg.cholesky((g * w) @ g.T)) @ g
    return F, G, (G * w) @ DF.T


def levels(kappa, c, V, count):
    """Lowest electron levels and radial functions in the potential V."""
    relativistic = np.isfinite(c)
    F, G, K = radial_basis(kappa, relativistic)
    n = len(F)
    VL = (F * (w * V)) @ F.T
    if not relativistic:
        e, v = np.linalg.eigh(VL + 0.5 * K.T @ K)
        P = v[:, :count].T @ F
        return e[:count], P, np.zeros_like(P)
    VS = (G * (w * V)) @ G.T - 2 * c**2 * np.eye(n)
    e, v = np.linalg.eigh(np.block([[VL, c * K.T], [c * K, VS]]))
    v = v[:, n:n + count]         # the n lowest roots are positron-like
    return e[n:n + count], v[:n].T @ F, v[n:].T @ G


def hartree_xc(D):
    """r * (Hartree + exchange-correlation potential) of radial density D."""
    cumulative = CubicSpline(x, np.c_[D * r, D]).antiderivative()(x)
    inside, outside = cumulative[:, 0], cumulative[-1, 1] - cumulative[:, 1]
    rho = D / (4 * np.pi * r**2)
    vxc = np.ravel(libxc.eval_xc('lda,vwn', rho, spin=0, deriv=1)[1][0])
    return inside + r * outside + r * vxc


def solve_atom(Z, shells, c, low_j=False):
    """Self-consistent atom; shells[l] lists occupations in order of n."""
    electrons = sum(map(sum, shells))
    screen = 1.0 / (1 + 0.6 * r * Z**(1 / 3) / 0.8853)**2
    u = (electrons - 1) * (1 - screen)
    history, damp = [], 1.0 / (1 + r)
    for iteration in range(150):
        V = (u - Z) / r
        D, states = np.zeros_like(r), {}
        for l, occupations in enumerate(shells):
            kappas = [-l - 1]
            if np.isfinite(c) and l > 0:
                kappas.append(l)
            for kappa in kappas:
                share = abs(kappa) / (2 * l + 1) if len(kappas) == 2 else 1.0
                occ = np.array(occupations, float) * share
                if low_j and l == 1:
                    occ[-1] = occupations[-1] if kappa == 1 else 0.0
                e, P, Q = levels(kappa, c, V, len(occ))
                states[kappa] = (e, P, Q)
                D += occ @ (P**2 + Q**2)
        residual = hartree_xc(D) - u
        if np.max(np.abs(residual * damp)[r < 15]) < 3e-6:
            return {'V': V, 'states': states}
        history = (history + [(u, residual)])[-6:]
        new = u + 0.4 * residual
        if iteration > 3:         # Anderson mixing
            dR = np.array([residual - h[1] for h in history[:-1]])
            dU = np.array([u - h[0] for h in history[:-1]])
            gamma = np.linalg.lstsq((dR * damp).T, residual * damp,
                                    rcond=1e-10)[0]
            new = new - gamma @ (dU + 0.4 * dR)
        u = new
    raise RuntimeError('self-consistency not reached')


def p_average(values):
    """Statistical j average; at c = inf there is one p level only."""
    if 1 in values:
        return (values[1] + 2 * values[-2]) / 3
    return values[-2]


def valence(atom):
    e, rad = {}, {}
    for kappa in (-1, 1, -2):
        if kappa in atom['states']:
            en, P, Q = atom['states'][kappa]
            e[kappa] = en[-1] * EV
            rad[kappa] = (P[-1]**2 + Q[-1]**2) @ (w * r) * ANG
    ep = p_average(e)
    return {'gap': ep - e[-1], 'rs': rad[-1], 'rp': p_average(rad),
            'es': e[-1], 'ep': ep, 'p12': e.get(1, ep), 'p32': e[-2]}


# ---- Dirac solver against the Sommerfeld levels of a point charge
worst = 0.0
for kappa, n in ((-1, 1), (-1, 2), (1, 2), (-2, 2)):
    k = abs(kappa)
    effective = n - k + np.sqrt(k**2 - (82 / C)**2)
    formula = C**2 * (1 / np.sqrt(1 + (82 / C / effective)**2) - 1)
    index = n - orbital_l(kappa) - 1
    found = levels(kappa, C, -82 / r, index + 1)[0][index]
    worst = max(worst, abs(found / formula - 1))
# limited by the tightest Gaussian at the singular point nucleus
assert worst < 5e-5, worst

# ---- radial self-consistency against a three-dimensional code, Ge2+
ion = [[2] * 4, [6, 6, 0], [10]]
ion_inf = valence(solve_atom(32, ion, INF))['gap'] / EV
ion_rel = valence(solve_atom(32, ion, C))['gap'] / EV
basis = gto.expand_etbs([(0, 19, 0.04, 2.5), (1, 13, 0.04, 2.5),
                         (2, 8, 0.15, 2.5)])
mol = gto.M(atom='Ge 0 0 0', charge=2, basis={'Ge': basis}, verbose=0)


def gaussian_gap(scalar_relativistic):
    mf = dft.RKS(mol)
    if scalar_relativistic:
        mf = mf.sfx2c1e()
    mf.xc = 'lda,vwn'
    mf.grids.atom_grid = {'Ge': (120, 110)}
    mf.grids.prune = None
    mf.kernel()
    assert mf.converged
    return mf.mo_energy[15] - mf.mo_energy[14]


ref_inf, ref_rel = gaussian_gap(False), gaussian_gap(True)
assert abs(ion_inf - ref_inf) < 5e-4, (ion_inf, ref_inf)
# X2C omits two-electron picture-change terms, hence the wider tolerance
assert abs((ion_rel - ion_inf) / (ref_rel - ref_inf) - 1) < 0.10, \
    (ion_rel - ion_inf, ref_rel - ref_inf)

# ---- the group-14 atoms and the model atom "Pb without 4f"
ATOMS = {
    'C': (6, [[2, 2], [2]]),
    'Si': (14, [[2] * 3, [6, 2]]),
    'Ge': (32, [[2] * 4, [6, 6, 2], [10]]),
    'Sn': (50, [[2] * 5, [6] * 3 + [2], [10] * 2]),
    'Pb': (82, [[2] * 6, [6] * 4 + [2], [10] * 3, [14]]),
    'no4f': (68, [[2] * 6, [6] * 4 + [2], [10] * 3]),
}
full, rel, non = {}, {}, {}
for name, (Z, shells) in ATOMS.items():
    assert sum(map(sum, shells)) == Z
    for c, table in ((C, rel), (INF, non)):
        full[name, c] = solve_atom(Z, shells, c)
        table[name] = valence(full[name, c])

# ---- the Dirac atom reaches the Schroedinger atom when c grows
far = valence(solve_atom(*ATOMS['Sn'], 30 * C))['gap']
assert abs(far - non['Sn']['gap']) < 3e-3, (far, non['Sn']['gap'])


# ---- direct shifts in the frozen c = inf potential
def direct_shifts(name):
    V = full[name, INF]['V']
    shells = ATOMS[name][1]
    first, exact = {}, {}
    for kappa in (-1, 1, -2):
        count = len(shells[orbital_l(kappa)])
        e0, P0, _ = levels(kappa, INF, V, count)
        e0, P0 = e0[-1], P0[-1]
        DP = (CubicSpline(x, P0).derivative()(x) + kappa * P0) / r
        first[kappa] = ((V - e0) * DP**2) @ w / (4 * C**2)
        weak = levels(kappa, 10 * C, V, count)[0][-1] - e0
        expected = first[kappa] / 100
        assert abs(weak - expected) < 0.03 * abs(expected) + 5e-6, \
            (name, kappa, weak, expected)
        exact[kappa] = (levels(kappa, C, V, count)[0][-1] - e0) * EV
        first[kappa] *= EV
    return first, exact


V = full['Pb', INF]['V']
assert abs(levels(1, INF, V, 5)[0][-1] - levels(-2, INF, V, 5)[0][-1]) < 5e-6
shifts = {name: direct_shifts(name) for name in ('Sn', 'Pb')}

# ---- the split and the claims drawn from it
split = {}
for key in ('gap', 'rs', 'rp'):
    shell = non['Pb'][key] - non['Sn'][key]
    relativity = ((rel['Pb'][key] - non['Pb'][key])
                  - (rel['Sn'][key] - non['Sn'][key]))
    split[key] = (rel['Pb'][key] - rel['Sn'][key], shell, relativity)
assert split['gap'][2] > abs(split['gap'][1])
assert rel['Pb']['rs'] < non['Pb']['rs']
assert non['Pb']['rs'] < non['no4f']['rs']
assert shifts['Pb'][1][-1] < 0

# ---- sensitivity: 6p1/2 squared occupation and finite nucleus
low = valence(solve_atom(*ATOMS['Pb'], C, low_j=True))
R_nuc = 1.2e-15 * 208**(1 / 3) / constants.physical_constants['Bohr radius'][0]
extra = np.where(r < R_nuc, 82 / r - 82 * (3 - (r / R_nuc)**2) / (2 * R_nuc),
                 0.0)
V = full['Pb', C]['V']
nuc = {}
for kappa, count in ((-1, 6), (1, 5), (-2, 5)):
    nuc[kappa] = EV * (levels(kappa, C, V + extra, count)[0][-1]
                       - levels(kappa, C, V, count)[0][-1])

print(f'speed of light = {C:.6f} a.u.')
print(f'1 hartree = {EV:.6f} eV; 1 bohr = {ANG:.6f} angstrom')
print(f'largest relative error, Sommerfeld test Z=82: {worst:.1e}')
print(f'Ge2+ 4s-4p gap, c=inf: radial {ion_inf*EV:.4f} eV, '
      f'Gaussian {ref_inf*EV:.4f} eV')
print(f'Ge2+ relativistic gap change: Dirac {(ion_rel-ion_inf)*EV:.4f} eV, '
      f'X2C {(ref_rel-ref_inf)*EV:.4f} eV')
print('Gaps in eV: physical c, c=inf, difference R; gap to p1/2 at c')
for name in ATOMS:
    a, b = rel[name], non[name]
    print(f"  {name:5s} {a['gap']:.3f}  {b['gap']:.3f}  "
          f"{a['gap']-b['gap']:+.3f}  {a['p12']-a['es']:.3f}")
print('Mean radii in angstrom: ns at c, ns at inf, np at c, np at inf')
for name in ATOMS:
    a, b = rel[name], non[name]
    print(f"  {name:5s} {a['rs']:.4f}  {b['rs']:.4f}  "
          f"{a['rp']:.4f}  {b['rp']:.4f}")
print('(no4f = model atom, Pb shells without 4f, Z=68)')
print('Levels in eV: ns at c, ns at inf, np mean at c, np at inf, p3/2-p1/2')
for name in ATOMS:
    a, b = rel[name], non[name]
    print(f"  {name:5s} {a['es']:.3f}  {b['es']:.3f}  {a['ep']:.3f}  "
          f"{b['ep']:.3f}  {a['p32']-a['p12']:.3f}")
print('Sn to Pb change: total, shell-structure part, relativistic part')
for key, label, unit in (('gap', 's-p gap', 'eV'), ('rs', 'ns radius',
                         'angstrom'), ('rp', 'np radius', 'angstrom')):
    t, s, q = split[key]
    print(f'  {label}: {t:+.4f}  {s:+.4f}  {q:+.4f} {unit}')
print('Steps Sn to no4f, then no4f to Pb (4f filling with 14 protons)')
for label, table in (('c=inf', non), ('physical c', rel)):
    for key, unit in (('gap', 'eV'), ('rs', 'angstrom'), ('rp', 'angstrom')):
        one = table['no4f'][key] - table['Sn'][key]
        two = table['Pb'][key] - table['no4f'][key]
        print(f'  {label}, {key}: {one:+.4f}  {two:+.4f} {unit}')
print('Relativistic level shifts in eV: first order, direct, indirect, total')
for name in ('Sn', 'Pb'):
    first, exact = shifts[name]
    for label, f1, d, key in (
            ('ns', first[-1], exact[-1], 'es'),
            ('np mean', p_average(first), p_average(exact), 'ep')):
        total = rel[name][key] - non[name][key]
        print(f'  {name} {label}: {f1:+.3f}  {d:+.3f}  {total-d:+.3f}  '
              f'{total:+.3f}')
ratio = ((rel['Pb']['gap'] - non['Pb']['gap'])
         / (rel['Sn']['gap'] - non['Sn']['gap']))
print(f'R(Pb)/R(Sn) for the gap = {ratio:.3f}; (82/50)^2 = {(82/50)**2:.3f}')
print(f"Pb with 6p1/2 squared: mean gap {low['gap']:.3f} eV, "
      f"gap to p1/2 {low['p12']-low['es']:.3f} eV")
print(f'Pb nucleus as uniform sphere, radius {R_nuc*ANG:.3e} angstrom')
print(f'  frozen-potential shift: 6s {nuc[-1]:+.4f} eV, '
      f'mean gap {p_average(nuc)-nuc[-1]:+.4f} eV')
print('PASS')
```

Running it gives:

```
speed of light = 137.035999 a.u.
1 hartree = 27.211386 eV; 1 bohr = 0.529177 angstrom
largest relative error, Sommerfeld test Z=82: 2.4e-07
Ge2+ 4s-4p gap, c=inf: radial 9.0532 eV, Gaussian 9.0548 eV
Ge2+ relativistic gap change: Dirac 0.4583 eV, X2C 0.4551 eV
Gaps in eV: physical c, c=inf, difference R; gap to p1/2 at c
  C     8.224  8.209  +0.015  8.218
  Si    6.717  6.663  +0.054  6.695
  Ge    7.897  7.528  +0.369  7.767
  Sn    6.925  6.120  +0.805  6.615
  Pb    8.450  5.860  +2.590  7.446
  no4f  6.013  4.721  +1.291  5.458
Mean radii in angstrom: ns at c, ns at inf, np at c, np at inf
  C     0.8374  0.8379  0.9492  0.9491
  Si    1.1417  1.1446  1.4782  1.4775
  Ge    1.1145  1.1334  1.5235  1.5252
  Sn    1.2614  1.3136  1.7040  1.7119
  Pb    1.2210  1.3815  1.7632  1.7943
  no4f  1.4364  1.5457  1.9195  1.9388
(no4f = model atom, Pb shells without 4f, Z=68)
Levels in eV: ns at c, ns at inf, np mean at c, np at inf, p3/2-p1/2
  C     -13.641  -13.629  -5.417  -5.420  0.009
  Si    -10.879  -10.834  -4.162  -4.171  0.033
  Ge    -11.944  -11.606  -4.048  -4.078  0.195
  Sn    -10.803  -10.051  -3.878  -3.931  0.465
  Pb    -12.266  -9.719  -3.816  -3.859  1.506
  no4f  -9.691  -8.465  -3.678  -3.744  0.831
Sn to Pb change: total, shell-structure part, relativistic part
  s-p gap: +1.5249  -0.2599  +1.7848 eV
  ns radius: -0.0404  +0.0679  -0.1083 angstrom
  np radius: +0.0592  +0.0824  -0.0232 angstrom
Steps Sn to no4f, then no4f to Pb (4f filling with 14 protons)
  c=inf, gap: -1.3987  +1.1388 eV
  c=inf, rs: +0.2321  -0.1642 angstrom
  c=inf, rp: +0.2269  -0.1445 angstrom
  physical c, gap: -0.9126  +2.4375 eV
  physical c, rs: +0.1749  -0.2153 angstrom
  physical c, rp: +0.2156  -0.1563 angstrom
Relativistic level shifts in eV: first order, direct, indirect, total
  Sn ns: -1.295  -1.451  +0.698  -0.753
  Sn np mean: -0.349  -0.384  +0.437  +0.053
  Pb ns: -3.544  -4.993  +2.447  -2.547
  Pb np mean: -1.001  -1.336  +1.380  +0.044
R(Pb)/R(Sn) for the gap = 3.216; (82/50)^2 = 2.690
Pb with 6p1/2 squared: mean gap 8.224 eV, gap to p1/2 7.281 eV
Pb nucleus as uniform sphere, radius 7.110e-05 angstrom
  frozen-potential shift: 6s +0.0154 eV, mean gap -0.0152 eV
PASS
```
